# Coexistence of Two Atoms on a Partially Reflecting Growth Island: verification in Python

```python
"""Second-layer nucleation: probability p that a second atom lands on a
circular island before the first atom leaves it.
Result under test:
    p = 1 - 2 I1(x) / ( x [ I0(x) + (x/h) I1(x) ] )
    p/(1-p) = x I2(x) / (2 I1(x)) + x^2/(2h)
R island radius, D diffusion coefficient, F flux (atoms per area and time),
s = pi R^2 F arrival rate on the island, x = R sqrt(s/D),
kappa edge transfer velocity, ell = D/kappa, h = R/ell.
The first atom starts at a uniformly random point of the disk.
"""
import numpy as np
import sympy as sp
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import csr_matrix, diags
from scipy.sparse.linalg import spsolve
from scipy.special import iv, ive


def p_direct(x, h):
    return 1 - 2 * iv(1, x) / (x * (iv(0, x) + x / h * iv(1, x)))


def odds_interior(x):
    return x * ive(2, x) / (2 * ive(1, x))


def p_from_odds(x, h):
    odds = odds_interior(x) + x**2 / (2 * h)
    return odds / (1 + odds)


# ---- residence-time distribution from a finite-volume disk (R = D = 1) ----
def disk_modes(h, cells=400):
    width = 1.0 / cells
    centre = (np.arange(cells) + 0.5) * width
    area = 2 * centre * width                 # fractions of the disk area
    link = 2 * np.arange(1, cells) * width / width
    edge = 2 / (1 / h + width / 2)
    matrix = np.zeros((cells, cells))
    i = np.arange(cells - 1)
    matrix[i, i] += link
    matrix[i + 1, i + 1] += link
    matrix[i, i + 1] -= link
    matrix[i + 1, i] -= link
    matrix[-1, -1] += edge
    root = np.sqrt(area)
    rates, vectors = np.linalg.eigh(matrix / np.outer(root, root))
    return rates, (vectors.T @ root)**2


print("Race on the disk: p from survival function, p from Bessel formula")
for x, h in [(0.5, 0.1), (2.0, 1.0), (6.0, 20.0), (3.0, 1e6)]:
    rates, weights = disk_modes(h)
    s = x**2

    def survival_at_arrival(y):
        return float(np.sum(weights * np.exp(rates * np.log(y) / s)))

    # y = exp(-s t) turns the exponential arrival density into a uniform one
    p_num = quad(survival_at_arrival, 0, 1, limit=200, epsabs=1e-7)[0]
    assert abs(p_num - p_direct(x, h)) < 1e-4
    assert abs(p_num - p_from_odds(x, h)) < 1e-4
    tau_num = np.sum(weights / rates)
    tau_formula = 1 / 8 + 1 / (2 * h)
    assert abs(tau_num / tau_formula - 1) < 1e-3
    assert p_num < s * tau_num / (1 + s * tau_num) + 1e-4
    print(f"  x={x:.1f} h={h:g}: {p_num:.5f}  {p_direct(x, h):.5f}")

weight_reflecting = disk_modes(0.1)[1][0]
weight_absorbing = disk_modes(1e6)[1][0]
assert weight_reflecting > 0.999 and weight_absorbing < 0.75
print(f"Weight of slowest mode, h=0.1: {weight_reflecting:.5f}")
print(f"Weight of slowest mode, h=1e6: {weight_absorbing:.4f}")

# ---- slow-arrival series, bound and fast-arrival limit ----
z = sp.symbols("z", positive=True)


def bessel_series(order, terms=6):
    return sum((z / 2)**(2 * j + order)
               / (sp.factorial(j) * sp.factorial(j + order))
               for j in range(terms))


ratio = sp.cancel(z * bessel_series(2) / (2 * bessel_series(1)))
series = sp.series(ratio, z, 0, 6).removeO()
assert sp.simplify(series - (z**2 / 8 - z**4 / 192)) == 0
grid = np.logspace(-2, 2, 200)
assert np.all(odds_interior(grid) < grid**2 / 8)
x_big, h_big = 60.0, 5.0
inverse = 1 / (1 - p_direct(x_big, h_big))
assert abs(inverse - (x_big / 2 + 0.25 + x_big**2 / (2 * h_big))) < 0.01

# ---- edge law ell = b (1/alpha - 1/2) on a discrete chain of rows ----
# unit row spacing and hop rate; exit rate alpha at both ends
rows = 40
for alpha in (0.05, 0.5, 1.0):
    chain = 2 * np.eye(rows) - np.eye(rows, k=1) - np.eye(rows, k=-1)
    chain[0, 0] = chain[-1, -1] = 1 + alpha
    tau_chain = np.linalg.solve(chain, np.ones(rows)).mean()
    tau_strip = rows**2 / 12 + rows * (1 / alpha - 0.5) / 2
    assert abs(tau_chain / tau_strip - 1) < 2.5 / rows**2

# ---- worked example: rough values in the regime of Ag on Ag(111) ----
a = 0.289              # nm, nearest-neighbour distance
nu = 1e12              # 1/s, attempt rate per hop direction
E_terrace = 0.10       # eV
E_edge = 0.13          # eV, extra barrier at the edge
T0 = 130.0             # K
flux_ml = 0.01         # monolayers per second
R0 = 10.0              # nm
spacing = 30.0         # nm, distance between islands
E_bond = 0.20          # eV, pair bond
row = a * np.sqrt(3) / 2
site_area = a * row
F = flux_ml / site_area
kB = k_joule / charge


def surface(T, barrier):
    hop = nu * np.exp(-E_terrace / (kB * T))
    alpha = np.exp(-barrier / (kB * T))
    return hop, 1.5 * hop * a**2, alpha, row * (1 / alpha - 0.5)


def p_island(R, T=T0, barrier=E_edge):
    _, D, _, ell = surface(T, barrier)
    return p_from_odds(R * np.sqrt(np.pi * R**2 * F / D), R / ell)


hop, D, alpha, ell = surface(T0, E_edge)
kappa = D / ell
s0 = np.pi * R0**2 * F
x0 = R0 * np.sqrt(s0 / D)
tau_in, tau_edge = R0**2 / (8 * D), R0 / (2 * kappa)
tau = tau_in + tau_edge
p0 = p_island(R0)
assert abs(p0 - s0 * tau / (1 + s0 * tau)) < 1e-6


def slope(R, barrier):
    up, down = p_island(1.01 * R, T0, barrier), p_island(R, T0, barrier)
    return np.log(up / down) / np.log(1.01)


assert abs(slope(2.0, E_edge) - 3) < 0.05
assert abs(slope(20.0, 0.0) - 4) < 0.05

print(f"Inputs: a={a} nm, nu={nu:.0e} 1/s, T={T0:.0f} K, R={R0:.0f} nm")
print(f"  terrace barrier {E_terrace:.2f} eV, edge extra {E_edge:.2f} eV")
print(f"  flux {flux_ml} ML/s = {F:.4f} atoms/(nm^2 s)")
print(f"Row spacing b: {row:.4f} nm; site area: {site_area:.5f} nm^2")
print(f"Hop rate per direction: {hop:.3e} 1/s; D: {D:.3e} nm^2/s")
print(f"alpha: {alpha:.3e}; ell: {ell:.3e} nm; kappa: {kappa:.1f} nm/s")
print(f"Arrival rate s: {s0:.2f} 1/s; x: {x0:.5f}; h: {R0 / ell:.3e}")
print(f"Residence, interior part: {tau_in:.3e} s")
print(f"Residence, edge part: {tau_edge:.3e} s")
print(f"s*tau: {s0 * tau:.4f}; p: {p0:.4f}")
print(f"p without extra edge barrier: {p_island(R0, T0, 0.0):.3e}")
print("Radius (nm), x, interior odds, edge odds, p")
for R in (5.0, 10.0, 20.0, 40.0, 80.0):
    x = R * np.sqrt(np.pi * R**2 * F / D)
    print(f"  {R:.0f}  {x:.4f}  {odds_interior(x):.3e}"
          f"  {x**2 * ell / (2 * R):.4g}  {p_island(R):.5f}")
R_half = brentq(lambda R: p_island(R) - 0.5, 1, 100)
R_half_edge = (2 * kappa / (np.pi * F))**(1 / 3)
assert abs(R_half / R_half_edge - 1) < 1e-3
print(f"Radius for p=1/2: {R_half:.3f} nm; edge law: {R_half_edge:.3f} nm")
print(f"Radius for x=1: {(D / (np.pi * F))**0.25:.1f} nm")
print("Temperature (K), p at R=10 nm")
for T in (110.0, 125.0, 135.0, 150.0, 200.0, 300.0):
    print(f"  {T:.0f}  {p_island(R0, T):.3e}")

# ---- sizes of neglected effects ----
print("Neglected effects at the example's numbers")
print(f"  p for edge barrier -0.01 eV: {p_island(R0, T0, E_edge - .01):.4f}")
print(f"  p for edge barrier +0.01 eV: {p_island(R0, T0, E_edge + .01):.4f}")

# hexagonal island with close-packed edges, solved on the triangular lattice
side = min(range(2, 100), key=lambda m: abs(
    3 * m * (m - 1) + 1 - np.pi * R0**2 / site_area))
reach = side - 1
sites = [(q, r) for q in range(-reach, reach + 1)
         for r in range(-reach, reach + 1) if abs(q + r) <= reach]
index = {site: n for n, site in enumerate(sites)}
steps = [(1, 0), (-1, 0), (0, 1), (0, -1), (1, -1), (-1, 1)]
n_sites = len(sites)
exits = np.zeros(n_sites)
start, end = [], []
for n, (q, r) in enumerate(sites):
    for dq, dr in steps:
        other = index.get((q + dq, r + dr))
        if other is None:
            exits[n] += 1
        else:
            start.append(n)
            end.append(other)
links = csr_matrix((np.ones(len(start)), (start, end)),
                   shape=(n_sites, n_sites))
s_hex = n_sites * site_area * F


def p_hexagon(exit_rate):
    """exit_rate: total rate of leaving from each site, in units of hop."""
    diagonal = (6 - exits) + exit_rate + s_hex / hop
    system = (diags(diagonal) - links).tocsc()
    return spsolve(system, np.full(n_sites, s_hex / hop)).mean()


def odds_averaged(exit_rate):
    return s_hex * n_sites / (hop * exit_rate.sum())


uniform = exits * alpha
p_hex = p_hexagon(uniform)
assert abs(p_hex / (1 - p_hex) / odds_averaged(uniform) - 1) < 2e-3
R_equal = np.sqrt(n_sites * site_area / np.pi)
print(f"  hexagon of {n_sites} sites, equal-area radius {R_equal:.3f} nm")
print(f"  p hexagon: {p_hex:.4f}; p equal-area disk with straight-edge ell: {p_island(R_equal):.4f}")

# one contiguous tenth of the edge has a barrier lower by 0.05 eV
lowering = 0.05
coords = np.array(sites, dtype=float)
angle = np.arctan2(coords[:, 1] * np.sqrt(3) / 2,
                   coords[:, 0] + coords[:, 1] / 2) % (2 * np.pi)
easy = angle < 0.1 * 2 * np.pi
patchy = uniform * np.where(easy, np.exp(lowering / (kB * T0)), 1.0)
p_patch = p_hexagon(patchy)
odds_avg = odds_averaged(patchy)
assert abs(p_patch / (1 - p_patch) / odds_avg - 1) < 0.05
easy_share = exits[easy].sum() / exits.sum()
print(f"  easy edge share {easy_share:.3f}, barrier lower by {lowering} eV")
print(f"  p: lattice {p_patch:.4f}, averaged exit rate "
      f"{odds_avg / (1 + odds_avg):.4f}")

# time for two atoms on the hexagon to become neighbours, edge closed
rng = np.random.default_rng(7)
pairs = 600
site_array = np.array(sites)
step_array = np.array(steps)
first = site_array[rng.integers(n_sites, size=pairs)]
second = site_array[rng.integers(n_sites, size=pairs)]
meeting_steps = []
count = 0
while len(first):
    gap = first - second
    apart = ((np.abs(gap[:, 0]) > 1) | (np.abs(gap[:, 1]) > 1)
             | (np.abs(gap[:, 0] + gap[:, 1]) > 1))
    if not apart.all():
        meeting_steps += [count] * int((~apart).sum())
        first, second = first[apart], second[apart]
        if not len(first):
            break
    trial = first + step_array[rng.integers(6, size=len(first))]
    inside = ((np.abs(trial[:, 0]) <= reach) & (np.abs(trial[:, 1]) <= reach)
              & (np.abs(trial[:, 0] + trial[:, 1]) <= reach))
    first = np.where(inside[:, None], trial, first)
    first, second = second, first     # the atoms move in turn
    count += 1
assert len(meeting_steps) == pairs
times = np.array(meeting_steps) / (12 * hop)
t_meet, t_error = times.mean(), times.std() / np.sqrt(pairs)
miss = np.mean(1 - np.exp(-2 * times / tau))
assert miss < 0.05
print(f"  mean meeting time: {t_meet:.2e} +- {t_error:.1e} s")
print(f"  chance that one leaves before they meet: {miss:.2e}")

race_time = p0 / s0
growth = flux_ml * spacing**2 * race_time / (np.pi * R0**2)
breakup = nu * np.exp(-(E_terrace + E_bond) / (kB * T0))
print(f"  mean duration of race: {race_time:.3e} s")
print(f"  island area growth in it (spacing {spacing:.0f} nm): {growth:.1e}")
print(f"  pair break-up rate per direction (bond {E_bond:.2f} eV): "
      f"{breakup:.2f} 1/s")
print("all good")
```

Output:

```
Race on the disk: p from survival function, p from Bessel formula
  x=0.5 h=0.1: 0.56158  0.56158
  x=2.0 h=1: 0.70872  0.70872
  x=6.0 h=20: 0.76124  0.76123
  x=3.0 h=1e+06: 0.46001  0.46001
Weight of slowest mode, h=0.1: 0.99980
Weight of slowest mode, h=1e6: 0.6917
Inputs: a=0.289 nm, nu=1e+12 1/s, T=130 K, R=10 nm
  terrace barrier 0.10 eV, edge extra 0.13 eV
  flux 0.01 ML/s = 0.1383 atoms/(nm^2 s)
Row spacing b: 0.2503 nm; site area: 0.07233 nm^2
Hop rate per direction: 1.328e+08 1/s; D: 1.664e+07 nm^2/s
alpha: 9.125e-06; ell: 2.743e+04 nm; kappa: 606.6 nm/s
Arrival rate s: 43.43 1/s; x: 0.01616; h: 3.646e-04
Residence, interior part: 7.512e-07 s
Residence, edge part: 8.242e-03 s
s*tau: 0.3580; p: 0.2636
p without extra edge barrier: 3.426e-05
Radius (nm), x, interior odds, edge odds, p
  5  0.0040  2.039e-06  0.04475  0.04283
  10  0.0162  3.263e-05  0.358  0.26363
  20  0.0646  5.220e-04  2.864  0.74123
  40  0.2585  8.330e-03  22.91  0.95819
  80  1.0340  1.281e-01  183.3  0.99458
Radius for p=1/2: 14.083 nm; edge law: 14.084 nm
Radius for x=1: 78.7 nm
Temperature (K), p at R=10 nm
  110  9.374e-01
  125  4.487e-01
  135  1.434e-01
  150  2.266e-02
  200  2.724e-04
  300  3.368e-06
Neglected effects at the example's numbers
  p for edge barrier -0.01 eV: 0.1279
  p for edge barrier +0.01 eV: 0.4664
  hexagon of 4447 sites, equal-area radius 10.119 nm
  p hexagon: 0.2610; p equal-area disk with straight-edge ell: 0.2706
  easy edge share 0.102, barrier lower by 0.05 eV
  p: lattice 0.0355, averaged exit rate 0.0350
  mean meeting time: 5.90e-06 +- 2.5e-07 s
  chance that one leaves before they meet: 1.43e-03
  mean duration of race: 6.070e-03 s
  island area growth in it (spacing 30 nm): 1.7e-04
  pair break-up rate per direction (bond 0.20 eV): 2.34 1/s
all good
```
